**Pass energy, dispersion and resolution of a hemispherical analyser for Si 1s**

Dear Clara,

Your hemispherical analyser sorts electrons by the radius at which they arrive after half a turn in a $1/r$ potential. The problem below turns that fact into electrode voltages and an energy resolution for Si 1s electrons from a silicon wafer.

## Problem

Si 1s photoelectrons enter the lens with kinetic energy $E_k$ = 6 keV. The lens retards them to the pass energy $E_p$ = 200 eV at the entrance slit. The analyser has these dimensions:

| Quantity | Value |
|---|---|
| inner radius $R_1$ | 160 mm |
| outer radius $R_2$ | 240 mm |
| mean radius $R_0=(R_1+R_2)/2$ | 200 mm |
| entrance slit width $w_1$ | 0.2 mm |
| exit slit width $w_2$ | 0.3 mm |
| largest entrance angle $\alpha_{\max}$ | 0.03 rad |

Find

1. the voltages of the slit plane and of both hemispheres, relative to the lens entrance;
2. the dispersion at the exit;
3. the full base width $\Delta E$ of the transmitted energy band;
4. the pass energy that gives a base width of 0.2 eV with the same slits and angles.

**Conventions and premises.** The elementary charge $e$ is positive. All electrodes have the same work function, so differences of electrostatic potential equal applied voltages. Both slits lie in one plane, held at the potential that the spherical field has at $R_0$. The field begins and ends sharply at this plane, and the motion inside is nonrelativistic. The slits are centred on $R_0$ and bounded by arcs concentric with the hemispheres. The angle $\alpha$ is measured just inside the field, between the velocity and the plane perpendicular to the radius vector. Every combination of slit position and angle with $|\alpha|\le\alpha_{\max}$ is admitted.

## Solution

### The field and the pass energy

Between concentric spheres the electron's potential energy has the form $-K/r$ plus a constant. The pass energy is the kinetic energy on the circular orbit of radius $R_0$. There the attraction supplies the centripetal force:

$$\frac{K}{R_0^2}=\frac{2E_p}{R_0}\quad\Rightarrow\quad K=2E_pR_0 .$$

With its zero at $R_0$, the potential energy is therefore

$$U(r)=2E_p\left(1-\frac{R_0}{r}\right).$$

Let $\Delta V=V_1-V_2$ be the voltage of the inner hemisphere minus that of the outer one. Then

$$e\,\Delta V=U(R_2)-U(R_1)=2E_pR_0\left(\frac1{R_1}-\frac1{R_2}\right).$$

Inserting $2R_0=R_1+R_2$ gives

$$E_p=\frac{e\,\Delta V}{R_2/R_1-R_1/R_2}.$$

### Half a turn along the orbit

For angular momentum $L$ and electron mass $m$, the radial equation of motion is $m\ddot r=L^2/(mr^3)-K/r^2$. With $u=1/r$ and the polar angle $\theta$ in the orbital plane it becomes

$$\frac{d^2u}{d\theta^2}+u=\frac{mK}{L^2},\qquad u=\frac{mK}{L^2}+A\cos\theta+B\sin\theta .$$

Half a turn reverses the sign of both trigonometric terms. Adding $u$ at entrance and exit removes them:

$$\frac1{r_{\rm in}}+\frac1{r_{\rm out}}=\frac{2mK}{L^2}.$$

Now let the electron reach the slit plane with kinetic energy $E_p+\delta E$, before it enters the spherical field. At $r_{\rm in}$ just inside, its kinetic energy is $T=E_p+\delta E-U(r_{\rm in})$, and $L^2=2m\,r_{\rm in}^2\,T\cos^2\alpha$.

Write $r_{\rm in}=R_0(1+x)$ and $\varepsilon=\delta E/E_p$. Then

$$\frac{r_{\rm in}^2T}{R_0^2E_p}=1-x^2+\varepsilon(1+x)^2,$$

and the orbit relation becomes

$$\frac{R_0}{r_{\rm out}}=\frac{2}{\left[1-x^2+\varepsilon(1+x)^2\right]\cos^2\alpha}-\frac1{1+x}.\qquad(1)$$

To first order in $x$ and $\varepsilon$ and second order in $\alpha$, the right side is $1+x-2\varepsilon+2\alpha^2$. Taking the reciprocal, with $\delta r=r-R_0$, yields

$$\delta r_{\rm out}=-\delta r_{\rm in}+2R_0\frac{\delta E}{E_p}-2R_0\alpha^2.\qquad(2)$$

The entrance slit is imaged with magnification $-1$. The angle enters at second order and moves electrons inward whatever its sign.

### The transmitted band

Solving (2) for the energy gives

$$\frac{\delta E}{E_p}=\frac{\delta r_{\rm in}+\delta r_{\rm out}}{2R_0}+\alpha^2 .$$

The lowest transmitted energy has $\delta r_{\rm in}=-w_1/2$, $\delta r_{\rm out}=-w_2/2$ and $\alpha=0$. The highest has $\delta r_{\rm in}=+w_1/2$, $\delta r_{\rm out}=+w_2/2$ and $|\alpha|=\alpha_{\max}$. Their difference is the full base width:

$$\frac{\Delta E}{E_p}=\frac{w_1+w_2}{2R_0}+\alpha_{\max}^2.\qquad(3)$$

### Numbers

**1. Voltages.** Retardation from 6 keV to 200 eV requires the slit plane to be at

$V_s=-(E_k-E_p)/e$ = −5800.0 V.

Relative to the slit plane, the hemispheres are at $V_i=(2E_p/e)(R_0/R_i-1)$:

- inner: 2 × 200 V × (200 mm / 160 mm − 1) = 100.0 V;
- outer: 2 × 200 V × (200 mm / 240 mm − 1) = −66.67 V.

Relative to the lens entrance, they are at −5700.0 V and −5866.7 V. Their difference is $\Delta V$ = 166.7 V, as the pass-energy formula requires.

**2. Dispersion.** From (2), at fixed entrance position and angle,

$\partial r_{\rm out}/\partial(\delta E)=2R_0/E_p$ = 2 × 200 mm / 200 eV = 2.00 mm/eV.

**3. Base width.** The slits contribute

200 eV × (0.2 mm + 0.3 mm) / (2 × 200 mm) = 0.250 eV,

and the angles contribute

200 eV × (0.03)² = 0.180 eV.

The sum is **$\Delta E$ = 0.430 eV**. The band runs from −0.125 eV to 0.305 eV relative to $E_p$, so the angular term makes it lopsided towards higher energy. As a check on the expansion, inserting the same two edge rays into (1) gives a width of 0.430 eV.

Retardation subtracts the same energy from every electron, so $\Delta E$ is also the width on the original kinetic-energy scale. The resolving power for the Si 1s electrons, based on the full base width, is $E_k/\Delta E$ = 1.40 × 10⁴. Two sharp lines farther apart than $\Delta E$ are never transmitted at the same setting.

**4. Pass energy for the narrower band.** The right side of (3) is fixed by the slits and angles, at 0.00215. Hence

$E_p'$ = 0.2 eV / 0.00215 = **93.0 eV**.

The hemispheres then need a voltage difference of 77.5 V, and the slit plane must be at −5907.0 V relative to the lens entrance.

Yours,
Martin